# Separating surface and vapour transport in migrating voids: verification in Python

```python
"""Separation of void speeds in a temperature gradient: v(r) = A/r + B.
A/r: surface diffusion; B: vapour diffusion through a gas of fixed pressure.
Data: 5 nm/s at r = 1 um and 3 nm/s at r = 2 um, same T and gradient G.
Claim: A = (v1-v2)/(1/r1-1/r2), B = (r2 v2-r1 v1)/(r2-r1), with
A = 3 delta Ds Q G/(k T^2) and B = 1.5 Omega Dg G dc/dT (insulating void).
delta: surface layer thickness, Ds: surface diffusivity, Q: heat of transport,
Omega: volume per formula unit, Dg: vapour diffusivity in the gas,
c = p/(kT): equilibrium vapour concentration, H: heat of sublimation.
Material values are rough, in the regime of rock salt near 1000 K.
Internal units are SI, except that the data fit uses um and nm/s.
"""
import numpy as np
from scipy.constants import k as kB, e as eV, atomic_mass
from scipy.linalg import solve_banded

radii = np.array([1.0, 2.0])       # um
speeds = np.array([5.0, 3.0])      # nm/s


def separate(vapour_shape, v=speeds):
    """Fit v = A/r + B*shape(r) to the two data."""
    matrix = np.column_stack([1 / radii, vapour_shape(radii)])
    return np.linalg.solve(matrix, v)


def constant(r):
    return np.ones_like(r)


# Elimination formulas against a linear solve
r1, r2 = radii
v1, v2 = speeds
A = (v1 - v2) / (1 / r1 - 1 / r2)
B = (r2 * v2 - r1 * v1) / (r2 - r1)
assert np.allclose(separate(constant), [A, B], rtol=1e-12)

# Propagation of independent speed errors against random sampling
rel_error = 0.05
sig1, sig2 = rel_error * speeds
sigma_A = np.hypot(sig1, sig2) / (1 / r1 - 1 / r2)
sigma_B = np.hypot(r1 * sig1, r2 * sig2) / (r2 - r1)
rng = np.random.default_rng(4)
noisy = speeds[:, None] + np.array([[sig1], [sig2]]) * rng.standard_normal((2, 200000))
sampled = separate(constant, noisy)
assert np.allclose(sampled.std(axis=1), [sigma_A, sigma_B], rtol=0.01)

# Rough material parameters and chosen conditions
T = 1000.0
G = 1.0e5            # K/m
pressure = 1.0e6     # Pa, filling gas
p_sat = 7.0          # Pa
H = 2.2 * eV
Omega = 4.5e-29      # m^3
Dg = 1.0e-5          # m^2/s at the filling pressure
delta = 3.0e-10      # m
Q = 1.0 * eV
gamma = 0.15         # J/m^2
kappa = 0.07 / 2.0   # gas/solid thermal conductivity
D_lattice = 3.0e-14  # m^2/s, slower ion
Q_lattice = 1.0 * eV
mass = 58.44 * atomic_mass
gas_diameter = 3.7e-10


def dipole_solution(faces, cond, outer_value, wall_resistance=0.0):
    """Finite volumes for f(rho) cos(theta) obeying div(cond grad)=0."""
    width = np.diff(faces)
    half = width / (2 * cond)
    link = faces[1:-1] ** 2 / (half[:-1] + half[1:])
    last = faces[-1] ** 2 / (half[-1] + wall_resistance)
    diag = 2 * cond * width
    diag[:-1] += link
    diag[1:] += link
    diag[-1] += last
    band = np.zeros((3, len(width)))
    band[0, 1:] = -link
    band[1] = diag
    band[2, :-1] = -link
    rhs = np.zeros(len(width))
    rhs[-1] = last * outer_value
    f = solve_banded((1, 1), band, rhs)
    return f, half, last * (outer_value - f[-1])


# Wall temperature of a void of unit radius in unit far gradient
n_in = 500
faces = np.concatenate([np.linspace(0, 1, n_in + 1), np.geomspace(1, 40, 2001)[1:]])
for ratio in (1e-8, kappa, 0.5):
    cond = np.where(np.arange(len(faces) - 1) < n_in, ratio, 1.0)
    f, half, _ = dipole_solution(faces, cond, 40.0)
    a, b = half[n_in - 1], half[n_in]
    wall = (f[n_in - 1] * b + f[n_in] * a) / (a + b)
    assert abs(wall / (3 / (2 + ratio)) - 1) < 2e-3

# Finite exchange rate at the wall of a gas-filled void (approximate law,
# for a mean free path much shorter than the radius)
v_mean = np.sqrt(8 * kB * T / (np.pi * mass))


def exchange_length(alpha):
    return 4 * Dg * (1 - alpha / 2) / (alpha * v_mean)


for alpha in (1.0, 0.3):
    for r in radii * 1e-6:
        x = exchange_length(alpha) / r
        flux = dipole_solution(np.linspace(0, 1, 1001), np.ones(1000), 1.0, x)[2]
        assert abs(flux * (1 + x) - 1) < 1e-3

# Vapour speed: linear formula against projection of the nonlinear wall value


def concentration(temp):
    return p_sat * np.exp(-H / kB * (1 / temp - 1 / T)) / (kB * temp)


dc_dT = p_sat / (kB * T**2) * (H / (kB * T) - 1)
v_vapour = 1.5 * Omega * Dg * G * dc_dT
mu, weight = np.polynomial.legendre.leggauss(30)
for r in radii * 1e-6:
    first_harmonic = 1.5 * np.sum(weight * mu * concentration(T + 1.5 * G * r * mu))
    assert abs(Omega * Dg * first_harmonic / r / v_vapour - 1) < 1e-3

# Surface diffusivity required by A, checked by the divergence of the flux
A_SI = A * 1e-15
Ds = A_SI * kB * T**2 / (3 * delta * Q * G)
theta_face = np.linspace(0, np.pi, 1001)
theta = 0.5 * (theta_face[1:] + theta_face[:-1])
d_mu = -np.diff(np.cos(theta_face))
for r_um in radii:
    r = r_um * 1e-6
    temp = T + 1.5 * G * r * np.cos(theta)
    temp_face = 0.5 * (temp[1:] + temp[:-1])
    slope = np.diff(temp) / (r * np.diff(theta))
    J = np.zeros(len(theta_face))
    J[1:-1] = -delta * Ds * Q / (kB * temp_face**2) * slope
    normal_speed = np.diff(np.sin(theta_face) * J) / (r * d_mu)
    centre_speed = 1.5 * np.sum(np.cos(theta) * normal_speed * d_mu)
    assert abs(centre_speed * 1e9 / (A / r_um) - 1) < 1e-3
    misfit = normal_speed - centre_speed * np.cos(theta)
    assert np.max(np.abs(misfit)) < 3e-3 * centre_speed

# Empty void: diffuse exchange between any two wall elements is uniform
points = rng.standard_normal((2, 1000, 3))
points /= np.linalg.norm(points, axis=2)[:, :, None]
path = points[1] - points[0]
dist = np.linalg.norm(path, axis=1)
cos_out = -np.sum(path * points[0], axis=1) / dist
cos_in = np.sum(path * points[1], axis=1) / dist
exchange = cos_out * cos_in / (np.pi * dist**2)
assert np.allclose(exchange * 4 * np.pi, 1, rtol=1e-8)


def emission(temp):
    return concentration(temp) * np.sqrt(kB * temp / (2 * np.pi * mass))


demission = emission(T) / T * (H / (kB * T) - 0.5)
numeric = (emission(T + 0.1) - emission(T - 0.1)) / 0.2
assert abs(numeric / demission - 1) < 1e-4
v_empty = Omega * 1.5 * G * radii * 1e-6 * demission

# Other vapour laws fitted to the same data


def proportional(r):
    return r


def capillary(r):
    return 1 / (1 + 2 * gamma / (r * 1e-6 * pressure))


A_lin, C_lin = separate(proportional)
A_cap, B_cap = separate(capillary)
free_path = kB * T / (np.sqrt(2) * np.pi * gas_diameter**2 * pressure)
v_lattice = D_lattice * Q_lattice * G / (kB * T**2)
gibbs = 2 * gamma * Omega / (r1 * 1e-6 * kB * T)
offset = 10e-6
speed_change = H * G * offset / (kB * T**2)
A_off, B_off = separate(constant, speeds / np.array([1, 1 + speed_change]))

print(f"Data: radii {r1:.0f}, {r2:.0f} um; speeds {v1:.0f}, {v2:.0f} nm/s")
print(f"Surface coefficient A = {A:.3f} um nm/s")
print(f"Vapour speed B = {B:.3f} nm/s")
print(f"Surface speeds = {A/r1:.3f}, {A/r2:.3f} nm/s")
print(f"Surface shares = {100*A/r1/v1:.1f}, {100*A/r2/v2:.1f} %")
print(f"Radius of equal contributions = {A/B:.3f} um")
print(f"Assumed speed error = {100*rel_error:.0f} % each")
print(f"Resulting errors: A {sigma_A:.2f} um nm/s, B {sigma_B:.2f} nm/s")
print(f"Relative errors: A {100*sigma_A/A:.0f} %, B {100*sigma_B/B:.0f} %")
print(f"Temperature = {T:.0f} K; gradient = {G/1000:.0f} K/mm")
print(f"Gas pressure = {pressure/1e6:.1f} MPa; vapour pressure = {p_sat:.0f} Pa")
print(f"Sublimation heat = {H/eV:.1f} eV; heat of transport = {Q/eV:.1f} eV")
print(f"Volume per formula unit = {Omega*1e27:.3f} nm^3")
print(f"Vapour diffusivity = {Dg:.1e} m^2/s")
print(f"Surface layer thickness = {delta*1e9:.1f} nm")
print(f"Slope dc/dT = {dc_dT:.3e} m^-3 K^-1")
print(f"Vapour speed from rough parameters = {v_vapour*1e9:.2f} nm/s")
print(f"Surface diffusivity required by A = {Ds:.2e} m^2/s")
print(f"Gas mean free path = {free_path*1e9:.0f} nm")
print(f"Mean speed of vapour molecules = {v_mean:.0f} m/s")
for alpha in (1.0, 0.3):
    length = exchange_length(alpha)

    def exchange_shape(r):
        return 1 / (1 + length * 1e6 / r)

    A_ex, B_ex = separate(exchange_shape)
    v_ex = B_ex * exchange_shape(radii)
    print(f"Condensation coefficient {alpha:.1f}: length = {length*1e9:.0f} nm")
    print(f"  approximate vapour factors = {exchange_shape(r1):.3f}, {exchange_shape(r2):.3f}")
    print(f"  refit: A = {A_ex:.3f} um nm/s; vapour = {v_ex[0]:.3f}, {v_ex[1]:.3f} nm/s")
v_cap = B_cap * capillary(radii)
p_cap = 2 * gamma / (radii * 1e-6) / 1e6
print(f"Surface energy = {gamma:.2f} J/m^2")
print(f"Capillary pressures = {p_cap[0]:.2f}, {p_cap[1]:.2f} MPa")
print(f"  refit: A = {A_cap:.3f} um nm/s; vapour = {v_cap[0]:.3f}, {v_cap[1]:.3f} nm/s")
print(f"Gas/solid conductivity ratio = {kappa:.3f}")
print(f"  change of both speeds = {100*(2/(2+kappa)-1):.1f} %")
print(f"Lattice diffusivity = {D_lattice:.0e} m^2/s; Q = {Q_lattice/eV:.1f} eV")
print(f"  lattice speed scale (actual speed depends on defect sources and sinks) = {v_lattice*1e9:.3f} nm/s")
print(f"Gibbs-Thomson shift at 1 um = {100*gibbs:.2f} %")
print(f"Larger void hotter by {G*offset:.1f} K ({offset*1e6:.0f} um offset)")
print(f"  speed change (activation energy H for both) = {100*speed_change:.1f} %")
print(f"  refit: A = {A_off:.3f} um nm/s, B = {B_off:.3f} nm/s")
print(f"Empty-void vapour speeds (full condensation) = {v_empty[0]*1e9:.1f}, {v_empty[1]*1e9:.1f} nm/s")
print(f"Vapour speed proportional to r: A = {A_lin:.3f} um nm/s")
print(f"  vapour = {C_lin*r1:.3f}, {C_lin*r2:.3f} nm/s")
r3 = 4.0
print(f"At {r3:.0f} um: constant law {A/r3+B:.3f}, linear law {A_lin/r3+C_lin*r3:.3f} nm/s")
print("OK")
```

Printed output:

```
Data: radii 1, 2 um; speeds 5, 3 nm/s
Surface coefficient A = 4.000 um nm/s
Vapour speed B = 1.000 nm/s
Surface speeds = 4.000, 2.000 nm/s
Surface shares = 80.0, 66.7 %
Radius of equal contributions = 4.000 um
Assumed speed error = 5 % each
Resulting errors: A 0.58 um nm/s, B 0.39 nm/s
Relative errors: A 15 %, B 39 %
Temperature = 1000 K; gradient = 100 K/mm
Gas pressure = 1.0 MPa; vapour pressure = 7 Pa
Sublimation heat = 2.2 eV; heat of transport = 1.0 eV
Volume per formula unit = 0.045 nm^3
Vapour diffusivity = 1.0e-05 m^2/s
Surface layer thickness = 0.3 nm
Slope dc/dT = 1.244e+19 m^-3 K^-1
Vapour speed from rough parameters = 0.84 nm/s
Surface diffusivity required by A = 3.83e-09 m^2/s
Gas mean free path = 23 nm
Mean speed of vapour molecules = 602 m/s
Condensation coefficient 1.0: length = 33 nm
  approximate vapour factors = 0.968, 0.984
  refit: A = 4.032 um nm/s; vapour = 0.968, 0.984 nm/s
Condensation coefficient 0.3: length = 188 nm
  approximate vapour factors = 0.842, 0.914
  refit: A = 4.147 um nm/s; vapour = 0.853, 0.927 nm/s
Surface energy = 0.15 J/m^2
Capillary pressures = 0.30, 0.15 MPa
  refit: A = 4.207 um nm/s; vapour = 0.793, 0.897 nm/s
Gas/solid conductivity ratio = 0.035
  change of both speeds = -1.7 %
Lattice diffusivity = 3e-14 m^2/s; Q = 1.0 eV
  lattice speed scale (actual speed depends on defect sources and sinks) = 0.035 nm/s
Gibbs-Thomson shift at 1 um = 0.10 %
Larger void hotter by 1.0 K (10 um offset)
  speed change (activation energy H for both) = 2.6 %
  refit: A = 4.149 um nm/s, B = 0.851 nm/s
Empty-void vapour speeds (full condensation) = 12.9, 25.8 nm/s
Vapour speed proportional to r: A = 4.667 um nm/s
  vapour = 0.333, 0.667 nm/s
At 4 um: constant law 2.000, linear law 2.500 nm/s
OK
```
